# Temperature sensitivity of the erbium luminescence ratio on a chip

## Problem

A thin phosphor layer containing trivalent erbium lies on a silicon chip and is excited by a weak laser. Two excited levels of the erbium ion emit green light in two separate bands. The upper level has angular momentum \(J=11/2\), the lower one \(J=3/2\), and they are separated by \(D=700\ \mathrm{cm^{-1}}\). Lattice vibrations carry ions back and forth between the two levels much faster than the ions leave the pair. Let \(R\) be the number of photons counted in the upper band divided by the number counted in the lower band.

(a) By what percentage does \(R\) change per kelvin at 300 K?

(b) A hot spot shows a ratio 1.60 times its value at 300 K. What is its temperature?

(c) With \(10^6\) counts in the lower band, how finely can temperature be read?

(d) How far do incomplete mixing of the levels, their internal splitting, spectral leakage, drifting parameters and laser heating move these results?

Energies are given as wavenumbers, so the Boltzmann constant is \(k=0.695035\ \mathrm{cm^{-1}/K}\). Each level is at first treated as unsplit, with \(2J+1\) states: \(g_u=12\) in the upper and \(g_l=4\) in the lower. An ion in the upper level is taken to give photon counts at 3 times the rate of an ion in the lower level. This factor, like the separation, is a round model value.

## First estimate by scaling

The upper level is populated at the expense of thermal energy, so temperature should enter through the number \(x=D/(kT)\), in a factor \(e^{-x}\). At room temperature \(kT\) is roughly \(200\ \mathrm{cm^{-1}}\), which gives \(x\approx 700/200=3.5\).

Heating by 1 K raises \(T\) by the fraction 1/300. Since \(x\) is inversely proportional to \(T\), it falls by nearly the same fraction, that is, by about \(3.5/300\). The factor \(e^{-x}\) then grows by

\[
\frac{3.5}{300}\approx 0.012 ,
\]

or about 1.2 percent per kelvin. The estimate assumes that the populations follow a Boltzmann factor and that nothing else in \(R\) depends on temperature. The solution has to justify the first assumption and state the second.

## Exact solution of the model

### Populations

Let the exchange between the levels use two phonons, each of energy \(D/2=350\ \mathrm{cm^{-1}}\), from two different vibrational modes. A mode holding \(m\) phonons has energy \(mD/2\) above its ground state, so in thermal equilibrium its probability is proportional to \(y^m\), with \(y=e^{-D/(2kT)}\). The mean phonon number is

\[
n=\frac{\sum_m m\,y^m}{\sum_m y^m}
=\frac{y/(1-y)^2}{1/(1-y)}=\frac{y}{1-y}.
\]

Hence \(n+1=1/(1-y)\), and

\[
\frac{n}{n+1}=y=e^{-D/(2kT)} .
\]

Removing a phonon from a mode with \(m\) phonons has a squared matrix element proportional to \(m\); adding one has a squared matrix element proportional to \(m+1\). The two modes are independent, so the thermal averages of the products are \(n^2\) for absorbing both phonons and \((n+1)^2\) for emitting both. Forward and reverse transitions share the same coupling strength \(w\), which is taken equal for all pairs of states.

An ion in the upper level can go to any of 4 lower states, and an ion in the lower level to any of 12 upper states. The total exchange rates per ion are therefore

\[
W_{\rm down}=4w(n+1)^2,\qquad W_{\rm up}=12\,w\,n^2 .
\]

When exchange dominates, the two flows cancel: \(N_uW_{\rm down}=N_lW_{\rm up}\). Dividing,

\[
\frac{N_u}{N_l}=\frac{W_{\rm up}}{W_{\rm down}}
=3\left(\frac{n}{n+1}\right)^2=3\,e^{-D/(kT)} .
\]

The coupling \(w\) has cancelled. It decides how quickly the balance is reached, but not where the balance lies.

### Intensity ratio

Multiplying the populations by the detected photon rates per ion gives

\[
R=C\,e^{-D/(kT)},\qquad C=3\times\frac{12}{4}=9 .
\]

One factor of 3 comes from emission and the other from degeneracy. If detectors measured power instead of counts, the fixed ratio of the photon energies would multiply \(C\) and leave the exponent unchanged.

At 300 K, \(kT=208.51\ \mathrm{cm^{-1}}\) and \(D/(kT)=3.3571\). The population ratio is 0.1045, and the count ratio is \(R_0=3\times0.1045=0.3135\).

### Part (a): sensitivity

Take the logarithm, so that the prefactor separates from the exponent:

\[
\ln R=\ln C-\frac{D}{kT}.
\]

For constant \(C\) and \(D\), only \(1/T\) varies, and its derivative is \(-1/T^2\). The two minus signs combine to give

\[
S\equiv\frac1R\frac{dR}{dT}=\frac{d\ln R}{dT}=\frac{D}{kT^2}.
\]

With \(D/k=1007.14\ \mathrm K\),

\[
S(300\ \mathrm K)=\frac{1007.14\ \mathrm K}{(300\ \mathrm K)^2}
=0.01119\ \mathrm{K^{-1}} .
\]

**The ratio changes by about 1.1 percent per kelvin at 300 K.** It rises on heating. The inverse ratio, lower band over upper band, falls at the same logarithmic rate.

The sensitivity can also be found without assuming a Boltzmann factor for the ion populations; only the phonons are taken to be in thermal equilibrium. The steady-state balance equations for all 16 states were solved with the phonon rates above, \(W_{\rm down}=10^7\ \mathrm{s^{-1}}\) at 300 K and a small loss of \(1\ \mathrm{s^{-1}}\) from every state. The numerical slope of the resulting ratio at 300 K is 1.1190 percent per kelvin, in agreement with the formula.

### Part (b): the hot spot

Write the logarithm at \(T\) and at the reference \(T_0=300\ \mathrm K\), and subtract. The constant \(\ln C\) drops out:

\[
\ln\frac{R}{R_0}=\frac Dk\left(\frac1{T_0}-\frac1T\right)
\quad\Longrightarrow\quad
\frac1T=\frac1{T_0}-\frac kD\ln\frac R{R_0}.
\]

One reading at a known temperature thus replaces knowledge of \(C\), provided that \(C\) stays the same. For \(R/R_0=1.60\), whose logarithm is 0.4700,

\[
\frac1T=\frac1{300\ \mathrm K}-\frac{0.4700}{1007.14\ \mathrm K}
=0.0028667\ \mathrm{K^{-1}},
\]

so \(T=348.8\ \mathrm K\).

### Part (c): counting noise

Small errors in the counts \(n_u\) and \(n_l\) change the logarithm of their ratio by \(\delta n_u/n_u-\delta n_l/n_l\). Independent Poisson counts have variances equal to their means, so the variance of this difference is \(n_u/n_u^2+n_l/n_l^2\). Dividing the standard deviation by the slope \(S\) converts it to temperature:

\[
\sigma_T=\frac1S\sqrt{\frac1{n_u}+\frac1{n_l}} .
\]

At 300 K, \(10^6\) lower-band counts come with about 313,500 upper-band counts. The relative noise of the ratio is 0.205 percent, and

\[
\sigma_T=\frac{0.205\ \%}{1.119\ \%/\mathrm K}=0.18\ \mathrm K .
\]

The weaker upper band supplies most of the variance. Noise in the reference reading is neglected; it must be added if the reference is not measured with many more counts.

## Comparison of estimate and solution

The scaling estimate has the right form, because \(S=x/T\) with \(x=D/(kT)\). Its value, \(3.5/300=1.17\) percent per kelvin before rounding, is about 4 percent above the solution. The whole difference comes from rounding \(kT\) from 208.5 down to \(200\ \mathrm{cm^{-1}}\).

The estimate also treats 1 K as an infinitesimal step. The actual change from 300 to 301 K is

\[
\frac{R(301)}{R(300)}-1
=\exp\!\left(\frac{1007.14}{300\times301}\right)-1
=1.1216\ \%,
\]

against 1.1190 percent from the slope. To see why it is slightly larger, differentiate \(dR/dT=SR\) once more:

\[
\frac1R\frac{d^2R}{dT^2}=S^2+\frac{dS}{dT}=S^2-\frac{2S}{T}
=S\left(S-\frac2T\right).
\]

This is positive when \(S>2/T\), which means \(D/(kT)>2\). Here \(D/(kT)=3.36\), so the curve bends upward. For a step of 1 K the bend is negligible, but for the hot spot it is not. A straight line through the 300 K point with the 300 K slope would give

\[
T_{\rm line}=300\ \mathrm K+\frac{0.60}{0.01119\ \mathrm{K^{-1}}}
=353.6\ \mathrm K .
\]

This is 4.8 K too high, an error of about 10 percent of the true rise of 48.8 K.

A straight line in \(\ln R\) errs the other way. From the result of part (b),

\[
\frac1S\ln\frac R{R_0}
=\frac{kT_0^2}{D}\,\frac Dk\,\frac{T-T_0}{TT_0}
=(T-T_0)\frac{T_0}{T},
\]

which is 42.0 K instead of 48.8 K. The full inverse formula costs no more effort and has neither error.

The sensitivity itself falls as \(1/T^2\): it is 0.82 percent per kelvin at 350 K and 0.63 percent per kelvin at 400 K. The figure of 1.1 percent therefore belongs to room temperature, not to the whole working range of a chip. In the limit \(kT\gg D\), \(R\) approaches the constant \(C\) and the thermometer loses its response. On cooling, \(S\) grows as long as upward exchange remains much faster than loss, but the upper band fades as \(e^{-D/(kT)}\). The relative slope is then large while there are few photons with which to measure it.

## Part (d): what the simple model leaves out

### Incomplete mixing

Let ions also leave the pair, at rates \(A_u\) from the upper level and \(A_l\) from the lower, and let the pump feed the upper level. In steady state the lower level gains from exchange what it loses:

\[
W_{\rm down}N_u=(W_{\rm up}+A_l)N_l
\quad\Longrightarrow\quad
\frac{N_u}{N_l}=\frac{W_{\rm up}}{W_{\rm down}}
\left(1+\frac{A_l}{W_{\rm up}}\right).
\]

The rate \(A_u\) affects the total population for a given pump, but not this ratio. Take \(W_{\rm down}=10^7\ \mathrm{s^{-1}}\) and \(A_l=2000\ \mathrm{s^{-1}}\). Then \(W_{\rm up}=0.1045\times10^7=1.045\times10^6\ \mathrm{s^{-1}}\), and the ratio exceeds its Boltzmann value by 0.191 percent. Dividing by \(S\), the thermometer reads 0.17 K too hot if \(C\) is taken from the ideal model. A reference reading under the same pumping contains the same excess at 300 K, so what then remains is the change of the excess with temperature. It makes the hot spot of part (b) read about 0.1 K too low. Both errors grow nearly in proportion to \(A_l\) while they are small. In a densely doped layer, such as the one considered under laser heating below, energy transfer between erbium ions can make the loss much faster. With \(A_l=2\times10^4\ \mathrm{s^{-1}}\), for example, the errors would be about 1.7 K without a reference reading and 1.0 K with one.

If the pump feeds the lower level instead, the balance of the upper level is \(W_{\rm up}N_l=(W_{\rm down}+A_u)N_u\). The ratio is now too small, by the fraction \(A_u/W_{\rm down}\) to leading order. With \(A_u=5000\ \mathrm{s^{-1}}\) this is 0.05 percent, or about 0.04 K. The condition for the Boltzmann law is thus that exchange be fast compared with loss; the more demanding comparison here involves the slower, upward rate. That rate collapses on cooling: with the upper level pumped and the same loss rates, the sensitivity at 100 K is 3.0 percent per kelvin instead of the ideal 10.1.

### Splitting of the levels

The electric field of the host crystal splits each level. If state \(i\) of a band has energy \(E_i\) and emission rate \(a_i\), and the states are in thermal equilibrium, the band intensity is proportional to \(\sum_i a_ie^{-E_i/(kT)}\). The common normalization cancels in \(R\). Differentiating the logarithm of one such sum gives

\[
\frac{d}{dT}\ln\sum_i a_ie^{-E_i/(kT)}
=\frac1{kT^2}\,
\frac{\sum_i E_ia_ie^{-E_i/(kT)}}{\sum_i a_ie^{-E_i/(kT)}}
=\frac{\langle E\rangle}{kT^2}.
\]

The average is weighted by emitted intensity. Subtracting the lower band from the upper,

\[
S=\frac{\langle E\rangle_u-\langle E\rangle_l}{kT^2}.
\]

As a model, place the lower states at \(\pm40\ \mathrm{cm^{-1}}\) and the upper ones at 600, 640, 680, 720, 760 and \(800\ \mathrm{cm^{-1}}\). Each energy stands for a pair of states, and all emission rates within a band are equal. The centres remain \(700\ \mathrm{cm^{-1}}\) apart, but the effective separation is \(685.7\ \mathrm{cm^{-1}}\), and \(S\) falls to 1.096 percent per kelvin.

The reason is that thermal weights favour the low states of each band. For a small offset \(\varepsilon\) from the band centre the weight is about \(1-\varepsilon/(kT)\), so the mean shifts by \(-\overline{\varepsilon^2}/(kT)\), where the bar is the unweighted average. This is about \(-4667/208.5=-22\ \mathrm{cm^{-1}}\) for the upper band and \(-1600/208.5=-8\ \mathrm{cm^{-1}}\) for the lower. The wider upper band moves down further, which narrows the effective separation.

### Leakage and drift

Suppose light equal to a fraction \(b\) of the lower-band counts falls into the upper-band window. The measured ratio is \(R+b\). With \(b\) constant, its derivative is still \(SR\), so its relative sensitivity is

\[
S_{\rm meas}=S\,\frac{R}{R+b}.
\]

For \(b=0.01\) this is \(1.119\times0.3135/0.3235=1.084\) percent per kelvin. A leak of 1 percent lowers the sensitivity by 3 percent of its value, because the upper band is the weaker one.

If \(C\) and \(D\) vary with temperature, the derivative of \(\ln C-D/(kT)\) has two more terms:

\[
S=\frac{D}{kT^2}-\frac{1}{kT}\frac{dD}{dT}+\frac1C\frac{dC}{dT}.
\]

An assumed drift of \(D\) by \(0.01\ \mathrm{cm^{-1}/K}\) contributes \(-0.005\) percent per kelvin, and an assumed relative drift of \(C\) contributes \(+0.010\). Together they give 1.124 percent per kelvin.

### Heating by the laser

Let a power \(P=0.10\ \mathrm{mW}\) be absorbed uniformly, and turned entirely into heat, through a layer of thickness \(t=1\ \mathrm{\mu m}\), within a spot of radius \(a=10\ \mathrm{\mu m}\). The absorbed power per area is \(q=P/(\pi a^2)=31.8\ \mathrm{W/cm^2}\). Since \(t\ll a\), heat flows mainly straight down. At height \(z\) above the base, the downward flow carries the heat absorbed above \(z\). With layer conductivity \(\kappa\) and temperature rise \(\theta\),

\[
\kappa\frac{d\theta}{dz}=q\left(1-\frac zt\right),
\qquad
\theta(z)=\frac q\kappa\left(z-\frac{z^2}{2t}\right),
\]

where the base is held at \(\theta=0\). Averaging over the thickness gives

\[
\bar\theta=\frac q\kappa\left(\frac t2-\frac t6\right)=\frac{qt}{3\kappa}.
\]

For \(\kappa=1\ \mathrm{W/(m\,K)}\), \(\bar\theta=0.11\ \mathrm K\). Sideways flow near the edge of the spot lowers this by about 6 percent.

To size the rise of the silicon below, replace the spot by a hemisphere of the same radius. The heat crosses an area \(2\pi r^2\) at distance \(r\), so the rise is

\[
\int_a^\infty\frac{P\,dr}{2\pi\kappa_{\rm Si}r^2}
=\frac{P}{2\pi\kappa_{\rm Si}a}\approx0.01\ \mathrm K,
\]

with \(\kappa_{\rm Si}\approx150\ \mathrm{W/(m\,K)}\), a rough room-temperature value. The hemisphere gives only the order of magnitude: for a flat, uniformly heated disc on the surface, the mean rise is \(8P/(3\pi^2\kappa_{\rm Si}a)\approx0.018\ \mathrm K\). The heat released in the phosphor thus warms the phosphor several times more than the chip.

Light that passes through the layer is not included in this comparison, and it can matter far more. Suppose the layer holds \(10^{21}\) erbium ions per cubic centimetre, each with an absorption cross-section of \(10^{-20}\ \mathrm{cm^2}\). These are assumed round values. The layer then absorbs only 0.1 percent of the light, so 0.10 mW absorbed requires about 100 mW incident. If the silicon absorbs 60 percent of that near its surface, the disc formula gives a mean chip rise of about 11 K. Each ion would also be excited about 800 times per second by green light, which is not small compared with the loss rates assumed above. A weak-laser measurement therefore needs a lower power than this example.

As long as absorption and material properties stay constant, all these rises are proportional to the laser power. Readings at two low powers can then reveal them, provided the chip's own dissipation is held fixed and the rise changes by more than the counting noise. With the counts of part (c), the phosphor's own rise of 0.11 K would be lost in that noise.

## The model beside a real phosphor

The green bands of trivalent erbium lie roughly near 525 and 545 nm, and a separation of about 700 to \(800\ \mathrm{cm^{-1}}\) is typical, depending on the host. The other erbium parameters here are illustrative and describe no particular host. Real levels are split, which in this example lowers the sensitivity by 2 percent of its value; a 1 percent leak lowers it by 3 percent. Taken one at a time, the splitting, leakage and drifts assumed here all leave the rounded answer at 1.1 percent per kelvin. The hot spot is less forgiving. A measured ratio of 1.60 times the reference then means a temperature higher than 348.8 K by 1.1 K with the splitting, 1.4 K with the leak and 0.2 K with the drift of \(D\), and lower by 0.6 K with the drift of \(C\). Most of these shifts exceed the counting noise of part (c). Laser heating acts differently: it raises the temperature being measured, and the rise can exceed the value found here. A loosely packed powder can conduct several times worse than the layer assumed here, and its self-heating rises in inverse proportion. An accurate instrument therefore needs a calibration of its own phosphor and filters over the temperatures of use, at low laser power.

## Computed values

```
Boltzmann constant: 0.695035 cm^-1/K
Level separation D: 700 cm^-1
Level separation D converted: 86.79 meV
Reference temperature: 300 K
Thermal energy kT at reference: 208.51 cm^-1
D/k: 1007.14 K
D/(kT) at reference: 3.3571 (no unit)
Degeneracies upper, lower: 12, 4 (no unit)
Emission-rate ratio: 3.0 (no unit)
Prefactor C: 9.0 (no unit)
Population ratio at 300 K: 0.10450 (no unit)
Photon-count ratio R at 300 K: 0.3135 (no unit)
Sensitivity S at 300 K: 1.1190 %/K
Sensitivity S at 350 K: 0.8222 %/K
Sensitivity S at 400 K: 0.6295 %/K
Master-equation slope at 300 K: 1.1190 %/K
Ratio change from 300 to 301 K: 1.1216 %
Hot-spot ratio / reference ratio: 1.60 (no unit)
Hot-spot temperature, inverse formula: 348.84 K
Hot-spot temperature, master equation: 348.84 K
Hot-spot temperature, straight line: 353.62 K
Lower-band counts: 1000000 photons
Upper-band counts: 313511 photons
Relative noise of ratio: 0.2047 %
Temperature noise, formula: 0.1829 K
Temperature noise, random counts: 0.1829 K
Downward exchange rate: 1.00e+07 1/s
Upward exchange rate: 1.045e+06 1/s
Loss rates lower, upper: 2000, 5000 1/s
Ratio excess from incomplete mixing: 0.191 %
Temperature bias from mixing, linear: 0.171 K
Temperature bias from mixing, full: 0.171 K
Split lower levels: -40, 40 cm^-1
Split upper levels: 600, 640, 680, 720, 760, 800 cm^-1
Effective separation with splitting: 685.69 cm^-1
Sensitivity with splitting: 1.0962 %/K
Leak fraction of lower band: 1.0 %
Sensitivity with leakage: 1.0845 %/K
Assumed drift of D: 0.010 cm^-1/K
Sensitivity term from drift of D: -0.0048 %/K
Assumed relative drift of C: 0.0100 %/K
Sensitivity with both drifts: 1.1243 %/K
Absorbed laser power: 0.10 mW
Spot radius: 10.0 um
Phosphor thickness: 1.0 um
Phosphor thermal conductivity: 1.0 W/(m K)
Silicon thermal conductivity, rough: 150 W/(m K)
Absorbed power per area: 31.83 W/cm^2
Mean laser heating of phosphor: 0.1061 K
Laser heating of silicon, estimate: 0.0106 K
```
